# Langmuir–McLean Segregation of a Misfitting Dopant to an Oxide Surface: verification in Python

```python
"""
Langmuir-McLean segregation of a misfitting dopant to an oxide surface.

Result under test:
    theta/(1-theta) = x/(1-x) * exp(-dE/kT),   dE = -f * E_el
    E_el = 24 pi K G r0 r1 (r1-r0)^2 / (3 K r1 + 4 G r0)
theta : occupied fraction of the accessible surface sites
x     : dopant fraction left in the bulk
dE    : energy change when a bulk dopant and a surface host ion exchange
f     : fraction of the bulk misfit energy released at the surface
r0,r1 : host and dopant radii; K, G : bulk modulus of ion, shear modulus of host
q     : exp(-dE/kT)
Working units: nm, GPa, eV, K.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import spsolve
from scipy.special import erfc, gammaln

k_B = const.k / const.e                  # eV/K
GPA_NM3 = 1e-18 / const.e                # eV in one GPa nm^3

# Rough typical values, suggested by Ba on the Sr site of a SrTiO3-based oxide.
# Taking the bare ion as the inclusion makes the misfit energy too large for
# (Ba,Sr)TiO3, which is fully miscible; a cell-sized inclusion with the layer
# mismatch below gives about 0.085 eV and theta near 0.04. The results therefore
# illustrate the model and do not predict Ba segregation.
r_host, r_dop = 0.144, 0.161             # nm
K_mod, G_mod = 170.0, 115.0              # GPa
a_lat = 0.39                             # nm
mismatch = 0.025                         # lattice mismatch of a full Ba layer
# Chosen conditions
release, x_total, thickness, T_use = 0.75, 0.02, 50.0, 1073.0
layers = round(thickness / a_lat)


def misfit_energy(K, G, r0, r1):
    """Closed formula, in eV."""
    return (24 * np.pi * K * G * r0 * r1 * (r1 - r0)**2
            / (3 * K * r1 + 4 * G * r0) * GPA_NM3)


def radial_stiffness(nodes, K, G):
    """Finite-element stiffness for a radial displacement u(r)."""
    h = np.diff(nodes)
    mid = (nodes[1:] + nodes[:-1]) / 2
    m = len(h)
    shape = (m, m + 1)
    slope = sparse.diags([-1 / h, 1 / h], [0, 1], shape=shape)
    hoop = sparse.diags([0.5 / mid, 0.5 / mid], [0, 1], shape=shape)
    vol = sparse.diags(4 * np.pi / 3 * np.diff(nodes**3))
    trace = slope + 2 * hoop
    lam = K - 2 * G / 3
    return (lam * trace.T @ vol @ trace
            + 2 * G * (slope.T @ vol @ slope + 2 * hoop.T @ vol @ hoop))


def misfit_energy_fem(K_ion, G_ion, K_host, G_host, r0, r1):
    """Minimum strain energy of ion plus host; returns eV and common radius."""
    inner = np.linspace(0, r1, 101)
    outer = r0 * np.geomspace(1, 100, 3001)
    n1, n2 = len(inner), len(outer)
    S = sparse.block_diag([radial_stiffness(inner, K_ion, G_ion),
                           radial_stiffness(outer, K_host, G_host)]).tocsc()
    # centre fixed; the two faces in contact share one unknown
    rows = np.arange(1, n1 + n2)
    cols = np.concatenate([np.arange(n1 - 1), np.arange(n1 - 2, n1 + n2 - 2)])
    P = sparse.coo_matrix((np.ones(len(rows)), (rows, cols)),
                          shape=(n1 + n2, n1 + n2 - 2)).tocsc()
    shift = np.zeros(n1 + n2)
    shift[n1] = r1 - r0
    z = spsolve((P.T @ S @ P).tocsc(), -(P.T @ (S @ shift)))
    u = P @ z + shift
    return 0.5 * u @ (S @ u) * GPA_NM3, r1 + u[n1 - 1]


def occupancy(q, n_bulk, n_dop):
    """Mass-action root; n_bulk and n_dop are counted per surface site."""
    A = q - 1
    B = q * (1 + n_dop) + n_bulk - n_dop
    C = q * n_dop
    return 2 * C / (B + np.sqrt(B * B - 4 * A * C))


def ln_binom(n, k):
    return gammaln(n + 1) - gammaln(k + 1) - gammaln(n - k + 1)


def canonical_occupancy(ns, nb, nd, dE, T, w=0.0):
    """Exact canonical mean, optionally with a layer energy w*n^2/ns."""
    n = np.arange(max(0, nd - nb), min(ns, nd) + 1)
    lnw = (ln_binom(ns, n) + ln_binom(nb, nd - n)
           - (n * dE + w * n**2 / ns) / (k_B * T))
    p = np.exp(lnw - lnw.max())
    return (p @ n) / p.sum() / ns


# ---- misfit energy against numerical elasticity
E_el = misfit_energy(K_mod, G_mod, r_host, r_dop)
stiff_host, stiff_ion = 8*np.pi*G_mod*r_host, 6*np.pi*K_mod*r_dop
a_common = ((stiff_host * r_host + stiff_ion * r_dop)
            / (stiff_host + stiff_ion))
for G_ion in (40.0, 200.0):
    E_fem, a_fem = misfit_energy_fem(K_mod, G_ion, 190.0, G_mod,
                                     r_host, r_dop)
    assert abs(E_fem / E_el - 1) < 1e-4
    assert abs(a_fem - a_common) < 1e-5 * r_host

dE = -release * E_el
kT = k_B * T_use
q_use = np.exp(-dE / kT)
n_bulk, n_dop = layers - 1, x_total * layers
theta = occupancy(q_use, n_bulk, n_dop)
x_left = (n_dop - theta) / n_bulk

# ---- exact exchange balance by listing every configuration
ns, blocked, nb, nd = 4, 2, 8, 4
q_small = np.exp(1.7)
site_energy = np.array([-1.7] * ns + [60.0] * blocked + [0.0] * nb)  # in kT
left = right = total = 0.0
for config in combinations(range(ns + blocked + nb), nd):
    weight = np.exp(-site_energy[list(config)].sum())
    n = sum(site < ns for site in config)
    total += weight
    left += weight * (ns - n) * (nd - n)
    right += weight * n * (nb - nd + n)
assert abs(left * q_small - right) / total < 1e-10

# ---- isotherm against exact canonical sums, error falling with size
errors = []
for ns in (400, 6400):
    exact = canonical_occupancy(ns, ns * n_bulk, round(ns * n_dop), dE, T_use)
    errors.append(abs(exact - theta))
assert errors[0] < 2e-3 and errors[1] < errors[0] / 8

# ---- low-temperature limits: full layer, or all dopants at the surface
for per_site in (n_dop, 0.5):
    cold = canonical_occupancy(400, 400 * n_bulk, round(400 * per_site),
                               dE, 100.0)
    assert abs(cold - min(1.0, per_site)) < 1e-3
    assert abs(cold - occupancy(np.exp(-dE / (k_B * 100)), n_bulk,
                                per_site)) < 1e-3

# ---- energy gained equals T times site entropy lost, from multiplicities
ns = 64000
nb, nd, n = ns * n_bulk, round(ns * n_dop), round(ns * theta)
surf_cost = kT * (ln_binom(ns, n) - ln_binom(ns, n + 1))
bulk_cost = kT * (ln_binom(nb, nd - n) - ln_binom(nb, nd - n - 1))
assert abs(surf_cost + bulk_cost + dE) < 1e-3 * abs(dE)

# ---- slope of the log odds ratio returns the segregation energy
log_odds, inv_kT = [], []
for T in (1023.0, 1123.0):
    t = canonical_occupancy(6400, 6400*n_bulk, round(6400*n_dop), dE, T)
    x = (n_dop - t) / n_bulk
    log_odds.append(np.log(t / (1 - t) * (1 - x) / x))
    inv_kT.append(1 / (k_B * T))
slope = (log_odds[1] - log_odds[0]) / (inv_kT[1] - inv_kT[0])
assert abs(slope / (-dE) - 1) < 2e-3

# ---- half-occupancy temperature with a large reservoir at fixed x
T_half = -dE / (k_B * np.log((1 - x_total) / x_total))
big = 4_000_000
half = canonical_occupancy(400, big, round(x_total * big) + 200, dE, T_half)
assert abs(half - 0.5) < 1e-3

# ---- dilute law is recovered when dopants are scarce
scarce = canonical_occupancy(6400, 6400 * n_bulk, 800, dE, T_use)
x_scarce = (800 / 6400 - scarce) / n_bulk
assert abs(scarce / (x_scarce * q_use) - 1) < 0.05

# ---- neglected: repulsion inside the surface layer, assuming that all of the
# layer's coherency energy acts as repulsion between dopants
M_biax = 18 * K_mod * G_mod / (3 * K_mod + 4 * G_mod)
lam = K_mod - 2 * G_mod / 3
plane = minimize_scalar(lambda z: lam / 2 * (2 + z)**2
                        + G_mod * (2 + z**2))       # unit in-plane strain
assert abs(plane.fun / M_biax - 1) < 1e-8
w_layer = M_biax * a_lat**3 * mismatch**2 * GPA_NM3
theta_rep = brentq(lambda t: t - occupancy(
    q_use * np.exp(-2 * w_layer * t / kT), n_bulk, n_dop), 0, 1)
exact_rep = canonical_occupancy(6400, 6400 * n_bulk, round(6400 * n_dop),
                                dE, T_use, w_layer)
assert abs(exact_rep - theta_rep) < 1e-3


# ---- neglected: anharmonic compression of the ion (Murnaghan, K' = 4)
def anharmonic_energy(r1, Kp=4.0):
    def energy(a):
        v = (a / r1)**3
        ion = K_mod * 4 * np.pi / 3 * r1**3 * (
            v**(1 - Kp) / (Kp * (Kp - 1)) + v / Kp - 1 / (Kp - 1))
        return (ion + 8*np.pi*G_mod*r_host*(a - r_host)**2) * GPA_NM3
    low, high = sorted((r_host, r1))
    return minimize_scalar(energy, bounds=(low, high), method="bounded",
                           options={"xatol": 1e-10}).fun


r_small = 2 * r_host - r_dop
E_small = misfit_energy(K_mod, G_mod, r_host, r_small)
E_anh, E_small_anh = anharmonic_energy(r_dop), anharmonic_energy(r_small)
assert E_anh > E_el and E_small_anh < E_small


def theta_for(energy, factor=1.0):
    return occupancy(factor * np.exp(-energy / kT), n_bulk, n_dop)


# ---- neglected: three dopant modes 10 % softer at the surface than in the bulk,
# host-ion modes unchanged (classical limit)
soft = 0.9
vib_factor = soft**-3
half_quantum = 0.015 / (2 * kT)                     # 15 meV mode
quantum = (np.sinh(half_quantum) / np.sinh(soft * half_quantum))**3
assert abs(quantum / vib_factor - 1) < 0.01

# ---- neglected: second layer releasing 20 % of the misfit energy
odds2 = x_left / (1 - x_left) * np.exp(0.2 * E_el / kT)
theta_2 = odds2 / (1 + odds2)

# ---- neglected: slow cation diffusion; a perfect sink gives only a lower bound
# on D, since a filling surface also returns dopants to the bulk
depleted = quad(lambda s: erfc(s / 2), 0, np.inf)[0]   # D*t = 1
assert abs(depleted - 2 / np.sqrt(np.pi)) < 1e-8
supply = a_lat * (theta - x_total) / x_total           # nm
hours = 1000.0
D_min = np.pi / 4 * (supply * 1e-7)**2 / (hours * 3600)  # cm^2/s
assert supply < thickness / 4

print("INPUTS (rough typical values, then chosen conditions)")
print(f"host, dopant radius: {r_host:.3f}, {r_dop:.3f} nm")
print(f"bulk, shear modulus: {K_mod:.0f}, {G_mod:.0f} GPa")
print(f"lattice constant: {a_lat:.2f} nm; layer mismatch: {mismatch:.3f}")
print(f"released fraction f: {release:.2f}; total dopant: {x_total:.3f}")
print(f"film: {thickness:.0f} nm = {layers} layers; T = {T_use:.0f} K")
print(f"dopants per surface site: {n_dop:.2f}")
print("SEGREGATION ENERGY")
print(f"common radius a: {a_common:.4f} nm")
print(f"misfit energy, formula: {E_el:.4f} eV")
print(f"misfit energy, finite elements: {E_fem:.4f} eV")
print(f"dE: {dE:.4f} eV = {dE*const.e*const.N_A/1000:.1f} kJ/mol")
print(f"kT: {kT:.5f} eV; q = exp(-dE/kT): {q_use:.2f}")
print("EQUILIBRIUM AT THE TEMPERATURE OF USE")
print(f"surface occupancy theta: {theta:.4f}")
print(f"dopant areal density: {theta/a_lat**2:.2f} per nm^2")
print(f"bulk fraction left: {x_left:.5f}")
print(f"share of dopant at surface: {100*theta/n_dop:.1f} %")
print(f"enrichment theta/x: {theta/x_left:.1f}")
print(f"entropy cost T*dS, surface part: {surf_cost:.4f} eV")
print(f"entropy cost T*dS, bulk part: {bulk_cost:.4f} eV")
print(f"entropy cost T*dS, sum: {surf_cost+bulk_cost:.4f} eV")
print(f"canonical-sum error, 400 sites: {errors[0]:.1e}")
print(f"canonical-sum error, 6400 sites: {errors[1]:.1e}")
print(f"half-occupancy T at fixed x = {x_total:.2f}: {T_half:.0f} K")
print(f"dE from slope of exact sums: {-slope:.4f} eV")
print("TEMPERATURE: theta, bulk fraction, dilute law x*q")
for T in (873.0, 1073.0, 1273.0, 1473.0):
    q = np.exp(-dE / (k_B * T))
    t = occupancy(q, n_bulk, n_dop)
    x = (n_dop - t) / n_bulk
    print(f"{T:.0f} K: {t:.4f}, {x:.5f}, {x*q:.3f}")
print("NEGLECTED EFFECTS AT THE TEMPERATURE OF USE")
for f in (0.5, 1.0):
    print(f"theta for f = {f:.2f}: {theta_for(-f*E_el):.4f}")
print(f"assumed layer repulsion w: {w_layer:.4f} eV; theta: {theta_rep:.4f}")
print(f"anharmonic misfit energy: {E_anh:.4f} eV; "
      f"theta: {theta_for(-release*E_anh):.4f}")
print(f"smaller ion, radius {r_small:.3f} nm: linear {E_small:.4f} eV, "
      f"anharmonic {E_small_anh:.4f} eV")
print(f"moduli 10 % softer: theta = {theta_for(0.9*dE):.4f}")
print(f"only dopant modes 10 % softer at surface: factor {vib_factor:.3f}, "
      f"theta = {theta_for(dE, vib_factor):.4f}")
print(f"second layer, 20 % release, bulk fraction held fixed: occupancy {theta_2:.4f}")
print(f"supply depth: {supply:.2f} nm")
print(f"perfect-sink lower bound on D for {hours:.0f} h: {D_min:.2e} cm^2/s")
print("all assertions hold")
```

It prints:

```
INPUTS (rough typical values, then chosen conditions)
host, dopant radius: 0.144, 0.161 nm
bulk, shear modulus: 170, 115 GPa
lattice constant: 0.39 nm; layer mismatch: 0.025
released fraction f: 0.75; total dopant: 0.020
film: 50 nm = 128 layers; T = 1073 K
dopants per surface site: 2.56
SEGREGATION ENERGY
common radius a: 0.1534 nm
misfit energy, formula: 0.4155 eV
misfit energy, finite elements: 0.4155 eV
dE: -0.3116 eV = -30.1 kJ/mol
kT: 0.09246 eV; q = exp(-dE/kT): 29.09
EQUILIBRIUM AT THE TEMPERATURE OF USE
surface occupancy theta: 0.3410
dopant areal density: 2.24 per nm^2
bulk fraction left: 0.01747
share of dopant at surface: 13.3 %
enrichment theta/x: 19.5
entropy cost T*dS, surface part: -0.0609 eV
entropy cost T*dS, bulk part: 0.3726 eV
entropy cost T*dS, sum: 0.3116 eV
canonical-sum error, 400 sites: 6.9e-05
canonical-sum error, 6400 sites: 4.3e-06
half-occupancy T at fixed x = 0.02: 929 K
dE from slope of exact sums: -0.3116 eV
TEMPERATURE: theta, bulk fraction, dilute law x*q
873 K: 0.5083, 0.01615, 1.017
1073 K: 0.3410, 0.01747, 0.508
1273 K: 0.2416, 0.01826, 0.313
1473 K: 0.1819, 0.01873, 0.218
NEGLECTED EFFECTS AT THE TEMPERATURE OF USE
theta for f = 0.50: 0.1544
theta for f = 1.00: 0.5856
assumed layer repulsion w: 0.0839 eV; theta: 0.2535
anharmonic misfit energy: 0.4407 eV; theta: 0.3836
smaller ion, radius 0.127 nm: linear 0.3712 eV, anharmonic 0.3332 eV
moduli 10 % softer: theta = 0.2756
only dopant modes 10 % softer at surface: factor 1.372, theta = 0.4076
second layer, 20 % release, bulk fraction held fixed: occupancy 0.0419
supply depth: 6.26 nm
perfect-sink lower bound on D for 1000 h: 8.55e-20 cm^2/s
all assertions hold
```
